# Warped Heavy-Hole and Light-Hole Bands from the Four-Band Luttinger Hamiltonian

In a cubic semiconductor model with Luttinger parameters $\gamma_1=7$, $\gamma_2=2$, $\gamma_3=3$, a heavy hole of energy 0.010 eV has wave number 0.0296 Å$^{-1}$ along [001] but 0.0512 Å$^{-1}$ along [111], a factor of 1.73. For a light hole of the same energy the two values are 0.0154 and 0.0142 Å$^{-1}$: the difference is small and has the opposite sign. Cubic symmetry would force a single non-degenerate band with an analytic maximum at $\mathbf k=0$ to be isotropic to second order in $k$, because $k^2$ is the only quadratic cubic invariant. The anisotropy must therefore come from the degeneracy of the band edge.

Consider a diamond-type crystal without field or strain. Before spin is included, the valence-band edge has three degenerate states $X,Y,Z$, transforming like $yz,zx,xy$. Inversion symmetry removes terms linear in $k$, so the leading matrix is quadratic. The reflection $x\to-x$ changes the sign of only one of $X$ and $Y$, and so does $y\to-y$, while $z\to-z$ changes both. The element between $X$ and $Y$ is thus odd in $k_x$, odd in $k_y$ and even in $k_z$, which leaves $Nk_xk_y$. The diagonal element of $X$ is even in every component and symmetric in $y$ and $z$. For electron energies measured from the edge,

$$
\langle i|H_e|i\rangle=Lk_i^2+M(k^2-k_i^2),\qquad
\langle i|H_e|j\rangle=Nk_ik_j\quad(i\ne j).
$$

The algebra is in atomic units, and $L,M,N$ include the free-electron kinetic energy.

To add spin, write this matrix with angular-momentum operators for $l=1$, $(l_a)_{bc}=-i\epsilon_{abc}$. Their products are

$$
(l_al_b)_{cd}=-\sum_e\epsilon_{ace}\epsilon_{bed}
=\sum_e\epsilon_{ace}\epsilon_{bde}
=\delta_{ab}\delta_{cd}-\delta_{ad}\delta_{bc},
$$

that is, $l_al_b=\delta_{ab}-|b\rangle\langle a|$. Hence $|i\rangle\langle i|=1-l_i^2$, and for $i\neq j$, $|i\rangle\langle j|+|j\rangle\langle i|=-(l_il_j+l_jl_i)$. Writing $1-l_i^2=\tfrac13-(l_i^2-\tfrac23)$ separates the trace:

$$
H_e=\frac{L+2M}{3}k^2-(L-M)\sum_ik_i^2\Big(l_i^2-\frac23\Big)
-N\sum_{i<j}k_ik_j(l_il_j+l_jl_i).
$$

Spin-orbit coupling is proportional to $\mathbf l\cdot\mathbf s$ in this space. With $\mathbf J=\mathbf l+\mathbf s$, it leaves a quartet $J=3/2$ at the edge and moves a pair $J=1/2$ down by $\Delta$. When the hole energies are small against $\Delta$, the leading Hamiltonian is the projection of $H_e$ on the quartet.

The symmetric traceless products of the $l_i$ form a tensor of rank two. By the Wigner–Eckart theorem its projection is proportional to the same tensor built from $\mathbf J$, with one common factor. The state $J_z=3/2$, which has $l_z=1$ and spin up, fixes that factor: there $l_z^2-\tfrac23=\tfrac13$, whereas $J_z^2-\tfrac54=1$. Therefore

$$
l_i^2-\frac23\to\frac13\Big(J_i^2-\frac54\Big),\qquad
l_il_j+l_jl_i\to\frac13(J_iJ_j+J_jJ_i).
$$

Hole energy is counted positive downward from the edge, so $H=-H_e$. The hole wave vector is opposite to that of the missing electron, but $H$ is even in $\mathbf k$, and $\mathbf k$ may denote the hole wave vector from here on. With

$$
\frac{\gamma_1}{2}=-\frac{L+2M}{3},\qquad
\gamma_2=-\frac{L-M}{3},\qquad \gamma_3=-\frac N3,
$$

the projection gives the Luttinger Hamiltonian

$$
H=\Big(\frac{\gamma_1}{2}+\frac{5\gamma_2}{4}\Big)k^2
-\gamma_2\sum_ik_i^2J_i^2
-\gamma_3\sum_{i<j}k_ik_j(J_iJ_j+J_jJ_i).
$$

The model parameters correspond to $L=-7.5$, $M=-1.5$, $N=-9$; for instance $\gamma_1/2=(7.5+3)/3=3.5$.

A general $4\times4$ matrix would lead to a quartic equation, but this one has a simpler structure. Define

$$
\Gamma_1=\frac{J_yJ_z+J_zJ_y}{\sqrt3},\quad
\Gamma_2=\frac{J_zJ_x+J_xJ_z}{\sqrt3},\quad
\Gamma_3=\frac{J_xJ_y+J_yJ_x}{\sqrt3},
$$

$$
\Gamma_4=\frac{J_x^2-J_y^2}{\sqrt3},\qquad \Gamma_5=J_z^2-\frac54 .
$$

Order the basis as $m=\tfrac32,\tfrac12,-\tfrac12,-\tfrac32$. The raising operator $J_+=J_x+iJ_y$ has the successive elements $\sqrt3,2,\sqrt3$ above the diagonal. Its square has two nonzero elements, both $2\sqrt3$, from $-\tfrac12$ to $\tfrac32$ and from $-\tfrac32$ to $\tfrac12$. Since $J_x^2-J_y^2=(J_+^2+J_-^2)/2$ and $J_xJ_y+J_yJ_x=(J_+^2-J_-^2)/2i$, the corresponding elements are 1 in $\Gamma_4$ and $-i$ in $\Gamma_3$. The element of $J_zJ_++J_+J_z$ from $m$ to $m+1$ is $(2m+1)$ times that of $J_+$, which gives $2\sqrt3,0,-2\sqrt3$ down the upper diagonal. Half of this divided by $\sqrt3$ gives $1,0,-1$ for $\Gamma_2$; the extra factor $-i$ in $J_y$ gives $-i,0,i$ for $\Gamma_1$. Finally $\Gamma_5=\mathrm{diag}(1,-1,-1,1)$.

Let Pauli matrices $\tau$ act between the first and second pairs of basis states, and $\sigma$ within each pair. These elements then read

$$
\Gamma_1=\tau_z\sigma_y,\quad \Gamma_2=\tau_z\sigma_x,\quad
\Gamma_3=\tau_y,\quad \Gamma_4=\tau_x,\quad \Gamma_5=\tau_z\sigma_z .
$$

Each squares to one and has zero trace. Any two different ones anticommute, either because their $\tau$ factors do or, when both contain $\tau_z$, because their $\sigma$ factors do:

$$
\Gamma_a\Gamma_b+\Gamma_b\Gamma_a=2\delta_{ab}.
$$

To expand $H$, use $J_x^2+J_y^2+J_z^2=15/4$. It gives $J_x^2+J_y^2=\tfrac52-\Gamma_5$, while $J_x^2-J_y^2=\sqrt3\,\Gamma_4$. Half the sum and half the difference are

$$
J_x^2-\frac54=-\frac{\Gamma_5}{2}+\frac{\sqrt3}{2}\Gamma_4,\qquad
J_y^2-\frac54=-\frac{\Gamma_5}{2}-\frac{\sqrt3}{2}\Gamma_4 .
$$

Thus $H=\tfrac12\gamma_1k^2+D$, with $D=\sum_ad_a\Gamma_a$ and

$$
(d_1,d_2,d_3)=-\sqrt3\,\gamma_3(k_yk_z,\;k_zk_x,\;k_xk_y),
$$

$$
d_4=-\frac{\sqrt3}{2}\gamma_2(k_x^2-k_y^2),\qquad
d_5=-\gamma_2\Big[k_z^2-\frac{k_x^2+k_y^2}{2}\Big].
$$

In $D^2$ the products of different matrices cancel in pairs, leaving $D^2=|\mathbf d|^2$ times the unit matrix. Each eigenvalue of $D$ is therefore $+|\mathbf d|$ or $-|\mathbf d|$. As $D$ has zero trace, each sign occurs twice.

It remains to find the length. Put $a=k_x^2$, $b=k_y^2$, $c=k_z^2$ and $S=ab+bc+ca$. The two components containing $\gamma_2$ give

$$
\Big(c-\frac{a+b}{2}\Big)^2+\frac34(a-b)^2
=a^2+b^2+c^2-ab-bc-ca=k^4-3S,
$$

where the last equality uses $k^4=a^2+b^2+c^2+2S$. The other three give $3\gamma_3^2S$, so

$$
|\mathbf d|^2=\gamma_2^2(k^4-3S)+3\gamma_3^2S
=\gamma_2^2k^4+3(\gamma_3^2-\gamma_2^2)S .
$$

The energies are

$$
E_\mp=Ak^2\mp\sqrt{B^2k^4+C^2(k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2)},
$$

$$
A=\frac{\gamma_1}{2},\qquad B=\gamma_2,\qquad C^2=3(\gamma_3^2-\gamma_2^2).
$$

This is the Dresselhaus–Kip–Kittel expression. The minus sign belongs to the heavy hole, whose energy rises more slowly with $k$. If energies are written in units of $\hbar^2/2m_0$ times wave number squared, the constants become $\gamma_1$, $2\gamma_2$ and $12(\gamma_3^2-\gamma_2^2)$. In the original band constants the electron energies are

$$
\frac{L+2M}{3}k^2\pm\sqrt{\Big(\frac{L-M}{3}\Big)^2k^4+\frac{N^2-(L-M)^2}{3}S}.
$$

The symbol $C^2$ may stand for a negative number, when $|\gamma_3|<|\gamma_2|$, but the radicand is a sum of squares and cannot be negative. The square root also resolves the opening puzzle: the energies scale as $k^2$ along every ray, yet they are not in general quadratic polynomials in the components of $\mathbf k$. The symmetry argument for a single analytic band does not apply to them.

For a numerical case take $\mathbf k=(0.01,0.02,0.02)$ Å$^{-1}$. Then $k^2=9\times10^{-4}$ Å$^{-2}$ and

$$
S=(0.4+1.6+0.4)\times10^{-7}=2.4\times10^{-7}\ \text{Å}^{-4},\qquad
\frac{S}{k^4}=0.2963 .
$$

With $B=2$ and $C^2=15$, $|\mathbf d|/k^2=\sqrt{4+15\times0.2963}=2.906$. The conversion factor is $\hbar^2/m_0=7.620$ eV Å$^2$, so

$$
Ak^2\to7.620\times3.5\times9\times10^{-4}=0.02400\ \text{eV},
$$

$$
|\mathbf d|\to7.620\times2.906\times9\times10^{-4}=0.01993\ \text{eV}.
$$

The heavy-hole energy is 0.00407 eV ($1.50\times10^{-4}$ hartree) and the light-hole energy 0.0439 eV ($1.61\times10^{-3}$ hartree). The heavy-hole energy is a small difference of two larger terms. An increase of $|\mathbf d|$ by 1% at fixed $A$ lowers it by 0.0002 eV, about 5% of its value, but raises the light-hole energy by only about 0.5%.

The same cancellation governs the warping. From $k^4-3S=\tfrac12[(a-b)^2+(b-c)^2+(c-a)^2]\ge0$, the ratio $S/k^4$ lies between 0, reached on the cube axes, and $1/3$, reached on the body diagonals. Since $|\mathbf d|^2/k^4$ is linear in this ratio, $|\mathbf d|/k^2$ runs between $|\gamma_2|$ and $|\gamma_3|$. Define a radial mass in units of $m_0$ by $E=k^2/2m$. Along [110], $S/k^4=1/4$ and $2|\mathbf d|/k^2=\sqrt{\gamma_2^2+3\gamma_3^2}$, so

$$
\frac1{m_{001}}=\gamma_1\mp2|\gamma_2|,\quad
\frac1{m_{110}}=\gamma_1\mp\sqrt{\gamma_2^2+3\gamma_3^2},\quad
\frac1{m_{111}}=\gamma_1\mp2|\gamma_3| .
$$

For the heavy hole the inverse masses are 3, 1.43 and 1, and the masses 0.333, 0.698 and 1.000. For the light hole the inverse masses are 11, 12.57 and 13, and the masses 0.0909, 0.0796 and 0.0769. From [001] to [111] both inverse masses change by 2, in opposite directions. That is a threefold reduction for the heavy hole and an 18% increase for the light hole. At fixed energy $k$ varies as $\sqrt m$, which gives the ratio $\sqrt3=1.73$ for the heavy hole.

Both masses are positive in every direction if and only if $\gamma_1>2\max(|\gamma_2|,|\gamma_3|)$. Here the condition is $7>6$, a narrow margin, so that the difference between $\gamma_2$ and $\gamma_3$ has a large effect on the heavy mass. If $\gamma_1$ were below the bound, the heavy-hole energy would be negative in some directions, and $\mathbf k=0$ would not be the valence-band maximum. If $\gamma_2$ or $\gamma_3$ vanished, $|\mathbf d|$ would be zero along the cube axes or the body diagonals respectively, and the two bands would touch along whole lines at this order. Both are taken to be nonzero below.

A radial mass does not fix the direction of motion. Differentiating $|\mathbf d|^2$ and dividing by $2|\mathbf d|$ gives the group velocity in atomic units,

$$
v_i=\frac{\partial E_\mp}{\partial k_i}
=k_i\left[2A\mp\frac{(2B^2+C^2)k^2-C^2k_i^2}{|\mathbf d|}\right].
$$

When $C^2\ne0$, this is parallel to $\mathbf k$ only if all nonzero components of $\mathbf k$ have equal magnitude. For the heavy hole in the numerical case, measure $\mathbf k$ in steps of 0.01 Å$^{-1}$, so that $\mathbf k=(1,2,2)$, $k^2=9$ and $|\mathbf d|=2.906\times9=26.15$. The brackets are

$$
7-\frac{23\times9-15}{26.15}=-0.34,\qquad
7-\frac{23\times9-60}{26.15}=1.38,
$$

for $x$ and for $y$ or $z$. The velocity is thus proportional to $(-0.34,2.76,2.76)$: its $x$ component is opposite to $k_x$. In this model a velocity $\mathbf k/m$ with a scalar mass gets even a sign wrong. The $x$ bracket is a small difference of two numbers near 7, so its sign is sensitive to the parameters. With the GaAs values 6.98, 2.06, 2.93 it is only $-0.07$, and at this wave vector it is practically zero once the split-off pair discussed below is kept. The strong tilt of the velocity away from $\mathbf k$ remains.

The isotropic limit shows what heavy and light mean. When $\gamma_2=\gamma_3$, the products in $H$ combine into a square,

$$
H=\Big(\frac{\gamma_1}{2}+\frac{5\gamma_2}{4}\Big)k^2-\gamma_2(\mathbf k\cdot\mathbf J)^2 .
$$

States with angular momentum $\pm\tfrac32$ along $\mathbf k$ have energy $(\gamma_1/2-\gamma_2)k^2$, and those with $\pm\tfrac12$ have $(\gamma_1/2+\gamma_2)k^2$. For positive $\gamma_2$ the former are heavy. The energies are also isotropic when $\gamma_3=-\gamma_2$, since only the squares enter $|\mathbf d|$, but $H$ is then not invariant under joint rotations of $\mathbf k$ and the angular momentum $\mathbf J$. For positive $\gamma_2$ the heavy states along [001] still have projection $\pm\tfrac32$. Along [111], where $\sum_ik_i^2J_i^2$ is a constant, $D=-\gamma_3[(\mathbf k\cdot\mathbf J)^2-\tfrac54k^2]$, and a negative $\gamma_3$ makes the $\pm\tfrac12$ states heavy. An isotropic spectrum does not guarantee isotropic wave functions.

The states follow from the projectors $P_\mp=\tfrac12(1\mp D/|\mathbf d|)$. Anticommutation gives $D\Gamma_5=-\Gamma_5D+2d_5$, so

$$
P_-\Gamma_5=\Gamma_5P_+-\frac{d_5}{|\mathbf d|},\qquad
P_-\Gamma_5P_-=-\frac{d_5}{|\mathbf d|}P_- ,
$$

because $P_+P_-=0$. Every heavy state at a given $\mathbf k$ has the same mean value of $\Gamma_5$. This operator is $+1$ for $m=\pm\tfrac32$ along $z$ and $-1$ for $m=\pm\tfrac12$, so the weight on $m=\pm\tfrac32$ is

$$
w=\frac12\left(1-\frac{d_5}{|\mathbf d|}\right).
$$

In the numerical case $d_5=-2(4-2.5)\times10^{-4}=-3\times10^{-4}$ and $|\mathbf d|=2.615\times10^{-3}$, both in Å$^{-2}$, which gives $w=0.557$. This heavy hole is an almost even mixture when referred to the $z$ axis.

The four-band result neglects coupling to the split-off pair. That coupling is of order $k^2$ and the energy denominator is $\Delta$, so second-order perturbation theory gives a shift of order $k^4/\Delta$. It lowers the hole energies, because the split-off states lie at higher hole energy. Diagonalising the six-band model with the same $L,M,N$ and $\Delta=0.3$ eV at the same $\mathbf k$ gives 0.00403 and 0.0412 eV. The shifts are $-4.5\times10^{-5}$ and $-2.8\times10^{-3}$ eV, or 1.1% and 6.3% of the respective four-band energies. In the same direction, doubling $k$ from 0.001 to 0.002 Å$^{-1}$ at fixed $\Delta$ multiplies the shifts by 16.00, as the numerical output shows; halving $\Delta$ from 0.6 to 0.3 eV at $k=0.002$ Å$^{-1}$ doubles them.

At this wave vector the heavy hole is affected less. At equal energy the order is reversed in this direction, because the heavy hole has the larger $k$: the relative shift grows in proportion to the energy, and at 0.010 eV it is about 2.7% for the heavy hole and 1.4% for the light hole. The small heavy-hole shift at fixed $\mathbf k$ has a simple origin. Along [001] and [111] the six-band matrix conserves angular momentum along $\mathbf k$. For positive $\gamma_2$ and $\gamma_3$ the heavy states there have projection $\pm\tfrac32$, which the $J=1/2$ pair does not contain, so their coupling vanishes. When $\gamma_2=\gamma_3$ the six-band matrix is invariant under all joint rotations, and the coupling vanishes in every direction. Off the two axes it therefore arises only from the difference $\gamma_3-\gamma_2$. With the model parameters and $k=0.03$ Å$^{-1}$ the heavy-hole shift is largest relative to the light-hole shift along [110], where it is about 5% of it; at the chosen wave vector, about 16° from [111], it is under 2%.

The parameters are round numbers, but they are close to those usually assigned to GaAs, whose splitting is roughly 0.3 eV. Germanium has a similar splitting and larger parameters. Silicon is far from this case: its splitting is only about 0.04 eV, comparable with thermal energies at room temperature, so the split-off pair must be kept in channel calculations. The six-band shifts above measure only the effect of the split-off pair. In GaAs the coupling to the conduction band also varies with energy, which lowers the light-hole energy further at the wave vector used here; an eight-band model includes this. III-V crystals also lack inversion symmetry, which adds small spin splittings omitted here. Strain and confinement, where present, change the bands further. Strain along [001] adds, besides a common shift, a term $\delta\,\Gamma_5$, and $d_5$ becomes $d_5+\delta$. When $|\mathbf d|\ll|\delta|\ll\Delta$, $|\mathbf d|$ is replaced by $|\delta|+\mathrm{sgn}(\delta)\,d_5$ to leading order. In the plane $d_5=\gamma_2k^2/2$, so the band nearest the edge has inverse mass $\gamma_1+\gamma_2=9$ for $\delta<0$ and $\gamma_1-\gamma_2=5$ for $\delta>0$. In this four-band model its mass along [100] therefore falls from 0.333 to 0.11 or 0.20. For $\delta>0$ the strain also mixes the $m=\pm\tfrac12$ edge states with the split-off pair, a correction of first order in $\delta/\Delta$: at $\delta=0.03$ eV and $\Delta=0.3$ eV the inverse mass is about 4.3 instead of 5. The warped expression describes the unstrained bulk; in a strained bulk crystal it can be used only at hole energies well above the strain splitting and still well below $\Delta$.

## Calculated quantities

```
gamma1, gamma2, gamma3 = 7.0, 2.0, 3.0
L, M, N = -7.50, -1.50, -9.00 atomic units
A = 3.500 atomic units
B = 2.000 atomic units
C^2 = 15.000 atomic units
hbar^2/m0 = 7.61996 eV angstrom^2
k = 0.010, 0.020, 0.020 1/angstrom
k^2 = 9.000e-04 1/angstrom^2
S = 2.400e-07 1/angstrom^4
S/k^4 = 0.29630
|d|/k^2 = 2.90593 atomic units
A k^2 term = 0.024003 eV
square-root term = 0.019929 eV
heavy-hole energy = 0.004074 eV
light-hole energy = 0.043932 eV
heavy-hole energy = 1.4972e-04 hartree
light-hole energy = 1.6145e-03 hartree
weight of m=+-3/2 (z axis) in heavy states = 0.5574
energy of the constant-energy surfaces = 0.010 eV
[001] masses heavy, light = 0.3333, 0.0909 m0
[001] surface k heavy, light = 0.02958, 0.01545 1/angstrom
[110] masses heavy, light = 0.6982, 0.0796 m0
[110] surface k heavy, light = 0.04281, 0.01445 1/angstrom
[111] masses heavy, light = 1.0000, 0.0769 m0
[111] surface k heavy, light = 0.05123, 0.01421 1/angstrom
spin-orbit splitting = 0.300 eV
six-band heavy-hole energy = 0.004029 eV
six-band light-hole energy = 0.041175 eV
six-band minus four-band, heavy = -4.500e-05 eV
six-band minus four-band, light = -2.757e-03 eV
shift ratio on doubling small k: heavy 16.000, light 16.003
shift ratio on halving splitting: heavy 2.000, light 2.000
```
